**Pople-Nesbet equations tested on triplet NH**

The program tests the unrestricted Hartree-Fock equations F_s C_s = S C_s ε_s with F_s = h + J[P_α + P_β] − K[P_s], and the energy ½ Tr[(P_α + P_β)h + P_αF_α + P_βF_β] + V_nn. Here s is α or β, h is the core Hamiltonian, S the overlap matrix, P_s the density matrix of one spin, J and K the Coulomb and exchange matrices, and V_nn the nuclear repulsion. For random orbitals, it asserts that the energy formula and the orbital slopes 2F_ai agree with the full many-electron Hamiltonian applied to the determinant expanded in 76,230 configurations. For the converged solution, it asserts agreement of the total energy with that expansion and with a separate UHF solver, and it tests the frozen-orbital removal energies and the formula for ⟨S²⟩. It also asserts that the lowest eigenvalue of a finite-difference orbital Hessian is positive, and that the spin splitting of a shared restricted orbital equals its exchange integrals with the singly occupied orbitals. The output for NH in the 6-31G basis at 1.04 Å shows a total energy of −1495.07 eV, 0.125 eV below restricted open-shell Hartree-Fock, and ⟨S²⟩ = 2.013.

## Verification by program

```python
"""
Result under test: unrestricted Hartree-Fock (Pople-Nesbet) equations
    F_s C_s = S C_s eps_s,   F_s = h + J[P_alpha + P_beta] - K[P_s],
    E = 1/2 Tr[(P_alpha + P_beta) h + P_alpha F_alpha + P_beta F_beta] + V_nn.
s = alpha or beta; h core Hamiltonian; S overlap; P_s = C_occ C_occ^T;
J and K Coulomb and exchange matrices; V_nn nuclear repulsion.
Independent road: the determinant is expanded in all configurations of an
orthonormal basis and the full many-electron Hamiltonian is applied to it.
Example: triplet NH, 6-31G basis. Algebra in atomic units, output in eV.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, angstrom
from pyscf import gto, scf
from pyscf.fci import cistring, direct_spin1, spin_op

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] / angstrom   # in angstrom

bond = 1.04                                               # angstrom, chosen
mol = gto.M(atom=[["N", (0, 0, 0)], ["H", (0, 0, bond / BOHR)]],
            unit="Bohr", basis="6-31g", spin=2, verbose=0)
n_alpha, n_beta = mol.nelec
S = mol.intor("int1e_ovlp")
h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e", aosym="s1")
v_nn = mol.energy_nuc()
n = S.shape[0]


def coulomb(P):
    return np.einsum("pqrs,rs->pq", eri, P, optimize=True)


def exchange(P):
    return np.einsum("prqs,rs->pq", eri, P, optimize=True)


def density(C_occ):
    return C_occ @ C_occ.T


def fock_pair(Pa, Pb):
    J = coulomb(Pa + Pb)
    return h + J - exchange(Pa), h + J - exchange(Pb)


def uhf_energy(Pa, Pb):
    Fa, Fb = fock_pair(Pa, Pb)
    return 0.5 * np.sum((Pa + Pb) * h + Pa * Fa + Pb * Fb) + v_nn


# Symmetrically orthonormalized basis for the configuration expansion
s_val, s_vec = np.linalg.eigh(S)
S_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
X = (s_vec / np.sqrt(s_val)) @ s_vec.T
h_orth = X @ h @ X
eri_orth = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, X, X, X, X, optimize=True)


def configuration_vector(Ca_occ, Cb_occ):
    """Amplitudes of the determinant: products of minors of each spin."""
    minors = []
    for C_occ in (Ca_occ, Cb_occ):
        occ = np.asarray(cistring.gen_occslst(range(n), C_occ.shape[1]))
        minors.append(np.linalg.det((S_half @ C_occ)[occ]))
    return np.outer(minors[0], minors[1])


def determinant_energy(Ca_occ, Cb_occ):
    """Expectation value of the full Hamiltonian, without any Fock matrix."""
    vector = configuration_vector(Ca_occ, Cb_occ)
    assert abs(np.sum(vector**2) - 1) < 1e-9
    nelec = (Ca_occ.shape[1], Cb_occ.shape[1])
    return direct_spin1.energy(h_orth, eri_orth, vector, n, nelec) + v_nn


def rotate(C, i, a, angle):
    """Turn orbital i towards orbital a."""
    R = C.copy()
    R[:, i] = np.cos(angle) * C[:, i] + np.sin(angle) * C[:, a]
    R[:, a] = np.cos(angle) * C[:, a] - np.sin(angle) * C[:, i]
    return R


# Energy expression and orbital derivative for random, non-stationary orbitals
rng = np.random.default_rng(7)
Ra = X @ np.linalg.qr(rng.normal(size=(n, n)))[0]
Rb = X @ np.linalg.qr(rng.normal(size=(n, n)))[0]
PRa, PRb = density(Ra[:, :n_alpha]), density(Rb[:, :n_beta])
e_random_formula = uhf_energy(PRa, PRb)
e_random_direct = determinant_energy(Ra[:, :n_alpha], Rb[:, :n_beta])
assert abs(e_random_formula - e_random_direct) < 1e-8

FRa, FRb = fock_pair(PRa, PRb)
step = 1e-3
slopes = []
for spin, (C, F, nocc) in enumerate([(Ra, FRa, n_alpha), (Rb, FRb, n_beta)]):
    i, a = 1, nocc + 2
    e_side = []
    for angle in (step, -step):
        pair = [Ra, Rb]
        pair[spin] = rotate(C, i, a, angle)
        e_side.append(determinant_energy(pair[0][:, :n_alpha],
                                         pair[1][:, :n_beta]))
    numeric = (e_side[0] - e_side[1]) / (2 * step)
    formula = 2 * C[:, a] @ F @ C[:, i]
    assert abs(numeric - formula) < 1e-4      # central-difference error
    slopes.append((numeric, formula))

# One electron alone must not repel itself
P_one = density(Ra[:, :1])
assert abs(uhf_energy(P_one, 0 * P_one) - v_nn - np.sum(P_one * h)) < 1e-10

# Self-consistent solution with density mixing
mf = scf.UHF(mol)
guess = np.array(mf.get_init_guess(mol, "minao"))
Pa, Pb = guess[0], guess[1]
converged = False
for iteration in range(1, 501):
    Fa, Fb = fock_pair(Pa, Pb)
    Na = density(eigh(Fa, S)[1][:, :n_alpha])
    Nb = density(eigh(Fb, S)[1][:, :n_beta])
    change = max(abs(Na - Pa).max(), abs(Nb - Pb).max())
    if change < 1e-10:
        Pa, Pb = Na, Nb
        converged = True
        break
    Pa, Pb = 0.5 * (Pa + Na), 0.5 * (Pb + Nb)
assert converged
Fa, Fb = fock_pair(Pa, Pb)
eps_a, Ca = eigh(Fa, S)
eps_b, Cb = eigh(Fb, S)
Oa, Ob = Ca[:, :n_alpha], Cb[:, :n_beta]
assert abs(density(Oa) - Pa).max() < 1e-8
assert abs(density(Ob) - Pb).max() < 1e-8
e_uhf = uhf_energy(Pa, Pb)
e_direct = determinant_energy(Oa, Ob)
assert abs(e_uhf - e_direct) < 1e-8
mf.conv_tol = 1e-11
e_solver = mf.kernel(guess)
assert mf.converged and abs(e_uhf - e_solver) < 1e-7

# Energy pieces and the orbital-energy form
e_one = np.sum((Pa + Pb) * h)
e_coul = 0.5 * np.sum((Pa + Pb) * coulomb(Pa + Pb))
e_xa = -0.5 * np.sum(Pa * exchange(Pa))
e_xb = -0.5 * np.sum(Pb * exchange(Pb))
sum_eps = eps_a[:n_alpha].sum() + eps_b[:n_beta].sum()
assert abs(e_one + e_coul + e_xa + e_xb + v_nn - e_direct) < 1e-8
assert abs(0.5 * (sum_eps + e_one) + v_nn - e_direct) < 1e-8
e_rep = e_coul + e_xa + e_xb
assert abs(sum_eps - (e_direct - v_nn) - e_rep) < 1e-8

# Frozen-orbital removal energies
remove_a = determinant_energy(Oa[:, :-1], Ob) - e_direct
remove_b = determinant_energy(Oa, Ob[:, :-1]) - e_direct
assert abs(remove_a + eps_a[n_alpha - 1]) < 1e-7
assert abs(remove_b + eps_b[n_beta - 1]) < 1e-7

# Spin expectation value: overlap formula against the spin operator
m_s = (n_alpha - n_beta) / 2
s2_formula = m_s * (m_s + 1) + n_beta - np.sum((Oa.T @ S @ Ob)**2)
s2_direct = spin_op.spin_square0(configuration_vector(Oa, Ob), n,
                                 (n_alpha, n_beta))[0]
assert abs(s2_formula - s2_direct) < 1e-8
s2_random = m_s * (m_s + 1) + n_beta - np.sum(
    (Ra[:, :n_alpha].T @ S @ Rb[:, :n_beta])**2)
s2_random_direct = spin_op.spin_square0(
    configuration_vector(Ra[:, :n_alpha], Rb[:, :n_beta]), n,
    (n_alpha, n_beta))[0]
assert abs(s2_random - s2_random_direct) < 1e-8

# Restricted open-shell reference: spin splitting of one shared orbital
ro = scf.ROHF(mol)
ro.conv_tol = 1e-11
e_rohf = ro.kernel()
assert ro.converged and e_uhf < e_rohf
shared = ro.mo_coeff[:, ro.mo_occ == 2]
single = ro.mo_coeff[:, ro.mo_occ == 1]
all_alpha = np.hstack([shared, single])
split_direct = (determinant_energy(np.hstack([shared[:, :-1], single]), shared)
                - determinant_energy(all_alpha, shared[:, :-1]))
top = shared[:, -1]
split_exchange = top @ exchange(density(single)) @ top
assert split_exchange > 0 and abs(split_direct - split_exchange) < 1e-7


# Orbital Hessian by differences of the gradient: is this a local minimum?
def gradient(A, B):
    FA, FB = fock_pair(density(A[:, :n_alpha]), density(B[:, :n_beta]))
    ga = 2 * A[:, n_alpha:].T @ FA @ A[:, :n_alpha]
    gb = 2 * B[:, n_beta:].T @ FB @ B[:, :n_beta]
    return np.concatenate([ga.ravel(), gb.ravel()])


rows = []
for spin, nocc in enumerate((n_alpha, n_beta)):
    for a in range(nocc, n):
        for i in range(nocc):
            side = []
            for angle in (step, -step):
                pair = [Ca, Cb]
                pair[spin] = rotate(pair[spin], i, a, angle)
                side.append(gradient(*pair))
            rows.append((side[0] - side[1]) / (2 * step))
hessian = np.array(rows)
assert abs(hessian - hessian.T).max() < 1e-3  # central-difference error
lowest_curvature = np.linalg.eigvalsh(0.5 * (hessian + hessian.T))[0]
assert lowest_curvature > 1e-2

print("Triplet NH, UHF/6-31G")
print(f"bond length: {bond:.2f} angstrom")
print(f"basis functions: {n}")
print(f"alpha electrons: {n_alpha}, beta electrons: {n_beta}")
print(f"configurations in the direct check: "
      f"{configuration_vector(Oa, Ob).size}")
print("-- random orbitals --")
print(f"energy, formula: {e_random_formula * EV:.4f} eV")
print(f"energy, full Hamiltonian: {e_random_direct * EV:.4f} eV")
for name, (numeric, formula) in zip(("alpha", "beta"), slopes):
    print(f"{name} slope, numerical: {numeric * EV:.3f} eV/rad")
    print(f"{name} slope, 2 F_ai: {formula * EV:.3f} eV/rad")
print(f"<S^2>, overlap formula: {s2_random:.5f}")
print(f"<S^2>, spin operator: {s2_random_direct:.5f}")
print("-- converged solution --")
print(f"iterations: {iteration}")
print(f"one-electron energy: {e_one * EV:.4f} eV")
print(f"Coulomb energy, total density: {e_coul * EV:.4f} eV")
print(f"alpha exchange energy: {e_xa * EV:.4f} eV")
print(f"beta exchange energy: {e_xb * EV:.4f} eV")
print(f"nuclear repulsion: {v_nn * EV:.4f} eV")
print(f"total UHF energy: {e_uhf * EV:.4f} eV")
print(f"total UHF energy: {e_uhf:.6f} hartree")
print(f"total, full Hamiltonian: {e_direct * EV:.4f} eV")
print(f"total, separate UHF solver: {e_solver * EV:.4f} eV")
print(f"sum of occupied orbital energies: {sum_eps * EV:.4f} eV")
print(f"electronic energy without V_nn: {(e_uhf - v_nn) * EV:.4f} eV")
print(f"electron repulsion incl. exchange: {e_rep * EV:.4f} eV")
for k in range(n_alpha):
    print(f"alpha orbital {k + 1} energy: {eps_a[k] * EV:.3f} eV")
for k in range(n_beta):
    print(f"beta orbital {k + 1} energy: {eps_b[k] * EV:.3f} eV")
print(f"frozen removal, top alpha: {remove_a * EV:.3f} eV")
print(f"frozen removal, top beta: {remove_b * EV:.3f} eV")
print(f"<S^2>, overlap formula: {s2_formula:.5f}")
print(f"<S^2>, spin operator: {s2_direct:.5f}")
print(f"<S^2>, pure spin state: {m_s * (m_s + 1):.5f}")
print(f"lowest orbital curvature: {lowest_curvature * EV:.3f} eV/rad^2")
print("-- restricted open-shell comparison --")
print(f"total ROHF energy: {e_rohf * EV:.4f} eV")
print(f"UHF minus ROHF: {(e_uhf - e_rohf) * EV:.4f} eV")
print(f"last shared orbital, removal split: {split_direct * EV:.3f} eV")
print(f"same, exchange integrals: {split_exchange * EV:.3f} eV")
print("verified")
```

Printed output:

```
Triplet NH, UHF/6-31G
bond length: 1.04 angstrom
basis functions: 11
alpha electrons: 5, beta electrons: 3
configurations in the direct check: 76230
-- random orbitals --
energy, formula: -695.0811 eV
energy, full Hamiltonian: -695.0811 eV
alpha slope, numerical: 68.300 eV/rad
alpha slope, 2 F_ai: 68.300 eV/rad
beta slope, numerical: -42.061 eV/rad
beta slope, 2 F_ai: -42.061 eV/rad
<S^2>, overlap formula: 3.61507
<S^2>, spin operator: 3.61507
-- converged solution --
iterations: 119
one-electron energy: -2218.3996 eV
Coulomb energy, total density: 814.9074 eV
alpha exchange energy: -109.8274 eV
beta exchange energy: -78.6735 eV
nuclear repulsion: 96.9207 eV
total UHF energy: -1495.0725 eV
total UHF energy: -54.942899 hartree
total, full Hamiltonian: -1495.0725 eV
total, separate UHF solver: -1495.0725 eV
sum of occupied orbital energies: -965.5867 eV
electronic energy without V_nn: -1591.9931 eV
electron repulsion incl. exchange: 626.4064 eV
alpha orbital 1 energy: -425.725 eV
alpha orbital 2 energy: -32.055 eV
alpha orbital 3 energy: -15.788 eV
alpha orbital 4 energy: -14.752 eV
alpha orbital 5 energy: -14.752 eV
beta orbital 1 energy: -424.012 eV
beta orbital 2 energy: -25.268 eV
beta orbital 3 energy: -13.235 eV
frozen removal, top alpha: 14.752 eV
frozen removal, top beta: 13.235 eV
<S^2>, overlap formula: 2.01338
<S^2>, spin operator: 2.01338
<S^2>, pure spin state: 2.00000
lowest orbital curvature: 7.969 eV/rad^2
-- restricted open-shell comparison --
total ROHF energy: -1494.9477 eV
UHF minus ROHF: -0.1247 eV
last shared orbital, removal split: 2.375 eV
same, exchange integrals: 2.375 eV
verified
```
